# Space-Charge-Limited Current with Traps Uniform in Energy: test program

```python
"""
Space-charge-limited electron current with traps uniform in energy.
Result under test (uniform-space-charge approximation):
    J = q mu n0 (V/L) exp(a V/L^2),   a = 2 eps/(q H kT)
q: elementary charge, mu: mobility, n0: free density without injection,
V: voltage, L: thickness, eps: permittivity, H: traps per volume and energy,
kT: thermal energy in eV. Lengths are in cm inside the program.
Independent roads: Fermi-function quadrature, integration of Poisson's
equation with local current continuity, and a drift-diffusion solution.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import (quad, solve_ivp, solve_bvp,
                             cumulative_trapezoid, trapezoid)
from scipy.optimize import brentq
from scipy.special import exp1, expit

q = const.e
k_eV = const.k / const.e
eps_r = 12.0
eps = eps_r * const.epsilon_0 / 100.0       # F/cm
T = 300.0                                   # K
H = 1.0e16                                  # 1/(cm3 eV)
L = 3000e-7                                 # cm
mu = 10.0                                   # cm2/(V s)
Nc = 1.0e20                                 # 1/cm3
depth = 0.65                                # eV, band edge minus F0
trap_half_width = 0.40                      # eV, trap band around F0
contact_shift = 0.35                        # eV, Fermi shift at contacts
V_main = 10.0                               # V
kT = k_eV * T
n0 = Nc * np.exp(-depth / kT)


def coefficient_a(temp, traps):
    return 2 * eps / (q * traps * k_eV * temp)


def uniform_current(volt, thick=L, temp=T, traps=H, free=n0):
    exponent = coefficient_a(temp, traps) * volt / thick**2
    return q * mu * free * volt / thick * np.exp(exponent)


def drift_current(volt, thick=L, temp=T, traps=H, with_free=True):
    """Current from Poisson's equation with n = J/(q mu E), no diffusion."""
    thermal = k_eV * temp

    def voltage_error(log_j):
        current = np.exp(log_j)

        def slope(z, state):
            field = state[0]
            n = current / (q * mu * field)
            charge = traps * thermal * np.log(n / n0)
            if with_free:
                charge += n - n0
            return [q * charge * thick / eps, field * thick]

        run = solve_ivp(slope, (0, 1), [1e-6 * volt / thick, 0.0],
                        method="LSODA", rtol=1e-8, atol=1e-8)
        assert run.success
        return run.y[1, -1] / volt - 1

    guess = np.log(uniform_current(volt, thick, temp, traps))
    root = brentq(voltage_error, guess + np.log(0.05), guess + np.log(3.0),
                  xtol=1e-9)
    return np.exp(root)


def integral_solution(y):
    """s = ln(n(L)/n0) and J/J_uniform from exponential integrals."""
    s = brentq(lambda t: 2 * exp1(2 * t) / exp1(t)**2 - y, 1e-6, 300)
    return s, 2 / y * np.exp(-y) / exp1(s)


# ---- trap filling by quadrature over Fermi functions
a = coefficient_a(T, H)
y_main = a * V_main / L**2
shift = y_main * kT
filled = quad(lambda e: H * (expit((shift - e) / kT) - expit(-e / kT)),
              -trap_half_width, trap_half_width, points=[0, shift],
              epsabs=1e6, epsrel=1e-9)[0]
assert abs(filled / (H * shift) - 1) < 1e-3

# ---- voltage of that trapped charge by integrating Poisson's equation twice
x = np.linspace(0, L, 4001)
field_profile = cumulative_trapezoid(np.full_like(x, q * filled / eps), x,
                                     initial=0)
V_back = trapezoid(field_profile, x)
assert abs(V_back / V_main - 1) < 1e-3

# ---- exponential-integral solution against direct integration
s_main, ratio_main = integral_solution(y_main)
J_uniform = uniform_current(V_main)
J_trapped_only = drift_current(V_main, with_free=False)
assert abs(J_trapped_only / J_uniform / ratio_main - 1) < 1e-3

# ---- limits of the nonuniform solution
limit_ratio = 2 * np.exp(-1.5)
s_big = 200.0
y_big = 2 * exp1(2 * s_big) / exp1(s_big)**2
ratio_big = 2 / y_big * np.exp(s_big - y_big) / (np.exp(s_big) * exp1(s_big))
assert abs(y_big - s_big - 1.5) < 0.02
assert abs(ratio_big / (limit_ratio * (1 + 1 / s_big)) - 1) < 1e-3
s_small = 1e-8
y_small = 2 * exp1(2 * s_small) / exp1(s_small)**2
ratio_small = 2 / y_small * np.exp(-y_small) / exp1(s_small)
assert y_small < 0.15 and 0.85 < ratio_small < 1.05

# ---- a extracted from numerical currents; changes of T, H and L
cases = [("base", T, H, L), ("T = 400 K", 400.0, H, L),
         ("H doubled", T, 2 * H, L), ("L doubled", T, H, 2 * L)]
extracted = []
for name, temp, traps, thick in cases:
    unit_volt = thick**2 / coefficient_a(temp, traps)
    v1, v2 = 20 * unit_volt, 30 * unit_volt
    j1 = drift_current(v1, thick, temp, traps, False)
    j2 = drift_current(v2, thick, temp, traps, False)
    a_num = thick**2 * np.log(j2 * v1 / (j1 * v2)) / (v2 - v1)
    extracted.append((name, a_num, coefficient_a(temp, traps)))
    assert abs(a_num / coefficient_a(temp, traps) - 1) < 0.01

# ---- drift-diffusion with electron reservoirs at both contacts
screen = np.sqrt(eps / (q * H))             # trap screening length, cm
free_ratio = n0 / (H * kT)
g_contact = contact_shift / kT


def full_currents(thick, voltages, tol=1e-4, check_tol=None):
    """State: ln(n/n0), field*screen/kT, potential/kT; parameter: ln J."""
    span = thick / screen

    def rhs(z, s, p):
        drag = np.exp(np.minimum(p[0] - s[0], 100))
        free = free_ratio * np.expm1(np.minimum(s[0], 100))
        return np.vstack([s[1] - drag, s[0] + free, s[1]])

    def rhs_jac(z, s, p):
        drag = np.exp(np.minimum(p[0] - s[0], 100))
        ds = np.zeros((3, 3, z.size))
        dp = np.zeros((3, 1, z.size))
        ds[0, 0], ds[0, 1] = drag, 1
        ds[1, 0] = 1 + free_ratio * np.exp(np.minimum(s[0], 100))
        ds[2, 1] = 1
        dp[0, 0] = -drag
        return ds, dp

    def solve(volt, z, s, p, tolerance, nodes=6000):
        def ends(left, right, par):
            return np.array([left[0] - g_contact, right[0] - g_contact,
                             left[2], right[2] - volt])
        return solve_bvp(rhs, ends, z, s, p=p, fun_jac=rhs_jac,
                         tol=tolerance, max_nodes=nodes)

    z = np.linspace(0, span, 300)
    g = g_contact * np.cosh(z - span / 2) / np.cosh(span / 2)
    e_field = g_contact * np.sinh(z - span / 2) / np.cosh(span / 2)
    state = np.vstack([g, e_field, g - g_contact])
    par = np.array([np.log(1 / span)])
    volt, step, results = 0.0, 1.0, []
    for target in np.asarray(voltages) / kT:
        while volt < target:
            trial = min(volt + step, target)
            start = state.copy()
            start[1] += (trial - volt) / span
            start[2] += (trial - volt) * z / span
            p_start = par + (np.log(trial / volt) if volt > 0 else 0.0)
            sol = solve(trial, z, start, p_start, tol)
            if sol.status == 0:
                volt, z, state, par = trial, sol.x, sol.y, sol.p
                step = 0.4 * volt
                if z.size > 1200:
                    keep = np.r_[0:z.size - 1:2, z.size - 1]
                    z, state = z[keep], state[:, keep]
            else:
                step = (trial - volt) / 2
                assert step > 1e-3, "drift-diffusion continuation stalled"
        results.append(np.exp(par[0]) * q * mu * n0 * kT / screen)
    mesh_shift = None
    if check_tol is not None:
        fine = solve(volt, z, state, par, check_tol, nodes=20000)
        assert fine.status == 0
        mesh_shift = np.expm1(fine.p[0] - par[0])
        assert abs(mesh_shift) < 5e-3
    return results, mesh_shift


J_drift = drift_current(V_main)
(J_full_half, J_full), mesh_shift = full_currents(
    L, [V_main / 2, V_main], check_tol=1e-6)
(J_full_thick,), _ = full_currents(2 * L, [4 * V_main])
J_drift_thick = drift_current(4 * V_main, 2 * L)
diffusion_factor = J_full / J_drift
diffusion_factor_thick = J_full_thick / J_drift_thick
assert abs(np.log(diffusion_factor_thick)) < abs(np.log(diffusion_factor))


def apparent_traps(j_low, j_high):
    rise = np.log(j_high / j_low / 2)       # voltages differ by a factor 2
    return 2 * eps * (V_main / 2) / (q * kT * L**2 * rise)


H_uniform = apparent_traps(uniform_current(V_main / 2), J_uniform)
H_drift = apparent_traps(drift_current(V_main / 2), J_drift)
H_full = apparent_traps(J_full_half, J_full)
assert abs(H_uniform / H - 1) < 1e-9

# ---- other neglected effects
double_energy = 0.30                        # eV over which H would double
slope_shift = brentq(lambda d: d + d**2 / (2 * double_energy) - shift,
                     0, shift)
slope_factor = np.exp((slope_shift - shift) / kT)
poole_frenkel = np.sqrt(q * V_main / L / (np.pi * eps))
warm_n0 = Nc * np.exp(-depth / (k_eV * (T + 10)))
warm_factor = uniform_current(V_main, temp=T + 10, free=warm_n0) / J_uniform
n_main = n0 * np.exp(y_main)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("relative permittivity", eps_r)
show("temperature T", T, "K")
show("trap density per energy H", H, "cm^-3 eV^-1")
show("thickness L", L * 1e7, "nm")
show("mobility mu", mu, "cm2/Vs")
show("effective band density Nc", Nc, "cm^-3")
show("band edge minus F0", depth, "eV")
show("trap band half-width around F0", trap_half_width, "eV")
show("thermal energy kT", kT, "eV")
show("free density n0", n0, "cm^-3")
show("coefficient a", a, "cm2/V")
show("bend voltage L^2/a", L**2 / a, "V")
show("voltage at which F reaches trap-band top, uniform trapped charge only",
     q * H * trap_half_width * L**2 / (2 * eps), "V")
show("main voltage", V_main, "V")
show("exponent aV/L^2", y_main)
show("Fermi shift", shift, "eV")
show("trapped density H*shift", H * shift, "cm^-3")
show("trapped density by quadrature", filled, "cm^-3", 7)
show("free density at main voltage", n_main, "cm^-3")
show("free/trapped injected density", (n_main - n0) / (H * shift))
show("J uniform-charge formula", J_uniform, "A/cm2")
show("anode field 2V/L", 2 * V_main / L / 1e6, "MV/cm")
print("V (V) | J formula (A/cm2) | J drift+Poisson (A/cm2) | ratio")
for volt in (1.0, 2.0, 5.0, 10.0, 15.0):
    ju, jd = uniform_current(volt), drift_current(volt)
    print(f"{volt:5.1f} | {ju:.4e} | {jd:.4e} | {jd / ju:.4f}")
show("s = ln(n(L)/n0) at main voltage", s_main)
show("J ratio from exponential integrals", ratio_main)
show("J ratio from Poisson, trapped charge only", J_trapped_only / J_uniform)
show("limit of J ratio 2exp(-3/2)", limit_ratio)
show("J ratio at s = 200", ratio_big)
for name, a_num, a_formula in extracted:
    print(f"a, {name}: numerical {a_num:.4e}, formula {a_formula:.4e} cm2/V")
show("free-charge factor on J", J_drift / J_trapped_only)
show("trap screening length", screen * 1e7, "nm")
show("Fermi shift at contacts", contact_shift, "eV")
show("J drift-diffusion at main voltage", J_full, "A/cm2")
show("J drift-diffusion / J formula", J_full / J_uniform)
show("relative shift of J with finer mesh", mesh_shift, "", 2)
show("diffusion factor on J", diffusion_factor)
show("diffusion factor, L doubled, V times 4", diffusion_factor_thick)
show("apparent H from 5 and 10 V, drift only", H_drift, "cm^-3 eV^-1")
show("apparent H from 5 and 10 V, with diffusion", H_full, "cm^-3 eV^-1")
show("energy over which a sloping H doubles", double_energy, "eV")
show("factor on J from sloping H, uniform charge", slope_factor)
show("Poole-Frenkel lowering at V/L", poole_frenkel, "eV")
show("factor on J for 10 K warmer film, uniform charge", warm_factor)
show("dissipated power J*V, uniform charge", J_uniform * V_main, "W/cm2")
print("no test failed")
```

Output:

```
relative permittivity: 12
temperature T: 300 K
trap density per energy H: 1e+16 cm^-3 eV^-1
thickness L: 3000 nm
mobility mu: 10 cm2/Vs
effective band density Nc: 1e+20 cm^-3
band edge minus F0: 0.65 eV
trap band half-width around F0: 0.4 eV
thermal energy kT: 0.025852 eV
free density n0: 1.2036e+09 cm^-3
coefficient a: 5.1304e-08 cm2/V
bend voltage L^2/a: 1.7542 V
voltage at which F reaches trap-band top, uniform trapped charge only: 27.143 V
main voltage: 10 V
exponent aV/L^2: 5.7005
Fermi shift: 0.14737 eV
trapped density H*shift: 1.4737e+15 cm^-3
trapped density by quadrature: 1.473678e+15 cm^-3
free density at main voltage: 3.599e+11 cm^-3
free/trapped injected density: 0.0002434
J uniform-charge formula: 0.019221 A/cm2
anode field 2V/L: 0.066667 MV/cm
V (V) | J formula (A/cm2) | J drift+Poisson (A/cm2) | ratio
  1.0 | 1.1367e-05 | 8.5376e-06 | 0.7511
  2.0 | 4.0201e-05 | 2.6314e-05 | 0.6545
  5.0 | 5.5576e-04 | 3.0941e-04 | 0.5567
 10.0 | 1.9221e-02 | 9.7692e-03 | 0.5083
 15.0 | 4.9854e-01 | 2.3329e-01 | 0.4679
s = ln(n(L)/n0) at main voltage: 4.4124
J ratio from exponential integrals: 0.50979
J ratio from Poisson, trapped charge only: 0.50979
limit of J ratio 2exp(-3/2): 0.44626
J ratio at s = 200: 0.44846
a, base: numerical 5.1231e-08, formula 5.1304e-08 cm2/V
a, T = 400 K: numerical 3.8424e-08, formula 3.8478e-08 cm2/V
a, H doubled: numerical 2.5616e-08, formula 2.5652e-08 cm2/V
a, L doubled: numerical 5.1231e-08, formula 5.1304e-08 cm2/V
free-charge factor on J: 0.99701
trap screening length: 257.52 nm
Fermi shift at contacts: 0.35 eV
J drift-diffusion at main voltage: 0.032519 A/cm2
J drift-diffusion / J formula: 1.6919
relative shift of J with finer mesh: -6.2e-08
diffusion factor on J: 3.3287
diffusion factor, L doubled, V times 4: 1.7248
apparent H from 5 and 10 V, drift only: 1.033e+16 cm^-3 eV^-1
apparent H from 5 and 10 V, with diffusion: 1.0306e+16 cm^-3 eV^-1
energy over which a sloping H doubles: 0.3 eV
factor on J from sloping H, uniform charge: 0.38065
Poole-Frenkel lowering at V/L: 0.04 eV
factor on J for 10 K warmer film, uniform charge: 1.8723
dissipated power J*V, uniform charge: 0.19221 W/cm2
no test failed
```
